# Gate-Voltage Shift from Fixed Positive Charge in a Depleted Oxide Film: a numerical check

```python
"""
Result under test: a film with uniform fixed positive charge density N,
thickness t and permittivity eps, on an oxide of capacitance C per area,
is fully depleted at the gate voltage (measured from flat band)
    V_FD = -( q N t / C + q N t^2 / (2 eps) ).
The back surface is free of charge and of normal field.
At equal small electron sheet density, the shift between the charged and
uncharged films is V_FD + V_T ln(t / w), where w is the thermal width of the
electron layer at the back surface and V_T = k T / q.
The independent side is a finite-volume Poisson solver with Boltzmann electrons.
SI units are used inside; printed values carry their own units.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erf, lambertw

q, kB, hbar = sc.e, sc.k, sc.hbar
temperature = 300.0
VT = kB * temperature / q
N = 1e17 * 1e6
t = 50e-9
t_ox = 100e-9
eps_r, eps_r_ox = 10.0, 3.9
eps = eps_r * sc.epsilon_0
C = eps_r_ox * sc.epsilon_0 / t_ox

# Nodes run from the oxide interface to the back surface.
cells = 1000
h = t / cells
x = np.linspace(0.0, t, cells + 1)
volume = np.full(cells + 1, h)
volume[[0, -1]] = h / 2


def solve_film(gate, fixed, reference=N, trap0=0.0, trap_slope=0.0):
    """Potential and electron density; reference is the density at zero potential."""
    phi = np.zeros(cells + 1)
    for _ in range(1000):
        n = reference * np.exp(phi / VT)
        residual = q * (fixed - n - trap0 - trap_slope * phi) * volume
        flux = eps * np.diff(phi) / h
        residual[:-1] += flux
        residual[1:] -= flux
        residual[0] += C * (gate - phi[0])
        bands = np.zeros((3, cells + 1))
        bands[0, 1:] = eps / h
        bands[2, :-1] = eps / h
        bands[1] = -q * volume * (n / VT + trap_slope)
        bands[1, :-1] -= eps / h
        bands[1, 1:] -= eps / h
        bands[1, 0] -= C
        step = solve_banded((1, 1), bands, -residual)
        size = np.max(np.abs(step))
        phi += step * min(1.0, 0.2 / max(size, 1e-30))
        if size < 1e-8:
            return phi, reference * np.exp(phi / VT)
    raise RuntimeError("Poisson iteration did not converge")


def gate_for_sheet(sheet, fixed):
    def mismatch(gate):
        n = solve_film(gate, fixed)[1]
        return np.log(np.sum(n * volume) / sheet)
    return brentq(mismatch, -6.0, 30.0, xtol=1e-10)


def layer_width(T):
    L = np.sqrt(eps * kB * T / (q**2 * N))
    return L, L * np.sqrt(np.pi / 2) * erf(t / (L * np.sqrt(2)))


def thermal_term(T):
    return kB * T / q * np.log(t / layer_width(T)[1])


# Derived formulas for the main result.
oxide_drop = q * N * t / C
film_drop = q * N * t**2 / (2 * eps)
V_FD = -(oxide_drop + film_drop)

# Electron-free film with grounded gate: its potentials give both drops.
phi_bare, _ = solve_film(0.0, N, reference=0.0)
assert abs(phi_bare[0] - oxide_drop) < 1e-6
assert abs(phi_bare[-1] + V_FD) < 1e-6

# Weight of a charge sheet placed at several depths.
sheet_charge = 1e11 * 1e4
for node in (0, cells // 4, cells // 2, cells):
    fixed_sheet = np.zeros(cells + 1)
    fixed_sheet[node] = sheet_charge / volume[node]
    phi_sheet, _ = solve_film(0.0, fixed_sheet, reference=0.0)
    expected = q * sheet_charge * (1 / C + x[node] / eps)
    assert abs(phi_sheet[-1] - expected) < 1e-6
back_charge_shift = -q * sheet_charge * (1 / C + t / eps)

# Shift at equal small sheet density, with mobile electrons included.
L, width = layer_width(temperature)
equal_sheet_shift = V_FD + thermal_term(temperature)
numeric_shift = {}
for sheet_cm2, tolerance in ((1e9, 1e-3), (1e7, 2e-5)):
    # The formula drops the electrons' own field, which scales with sheet density.
    gate_charged = gate_for_sheet(sheet_cm2 * 1e4, N)
    gate_plain = gate_for_sheet(sheet_cm2 * 1e4, 0.0)
    numeric_shift[sheet_cm2] = gate_charged - gate_plain
    assert abs(numeric_shift[sheet_cm2] - equal_sheet_shift) < tolerance

# Position of the last electrons, measured from the back surface.
mean_depth = L**2 * (1 - np.exp(-t**2 / (2 * L**2))) / width
n_last = solve_film(gate_for_sheet(1e9 * 1e4, N), N)[1]
numeric_depth = np.sum(n_last * (t - x) * volume) / np.sum(n_last * volume)
assert abs(numeric_depth / mean_depth - 1) < 0.01

# Electrons left at the nominal full-depletion voltage.
n_left = solve_film(V_FD, N)[1]
residual_sheet = np.sum(n_left * volume)
feedback = q * (1 / C + (t - mean_depth) / eps) / VT
residual_formula = lambertw(feedback * N * width).real / feedback
# The estimate treats the residual electrons as a sheet at their mean depth.
assert abs(residual_formula / residual_sheet - 1) < 0.05

# Shift at equal large sheet density, classical accumulation.
sheet_on = 5e12 * 1e4
shift_on = gate_for_sheet(sheet_on, N) - gate_for_sheet(sheet_on, 0.0)
shift_on_formula = -oxide_drop + 2 * VT * np.log(1 - N * t / sheet_on)
# The formula keeps only the leading term of the interface density.
assert abs(shift_on - shift_on_formula) < 2e-3

# Gap states of constant density, compared at equal back potential.
gap_density = 1e17 * 1e6
occupied_span = 0.5
kappa = np.sqrt(q * gap_density / eps)
trap_shift = -(N / gap_density) * (
    np.cosh(kappa * t) - 1 + eps * kappa / C * np.sinh(kappa * t))


def trap_film(gate, fixed):
    return solve_film(gate, fixed, reference=0.0,
                      trap0=gap_density * occupied_span,
                      trap_slope=gap_density)[0]


gate_trap = [brentq(lambda v: trap_film(v, f)[-1], -10.0, 10.0, xtol=1e-10)
             for f in (N, 0.0)]
assert np.min(occupied_span + trap_film(gate_trap[0], N)) > 0
assert abs(gate_trap[0] - gate_trap[1] - trap_shift) < 1e-5

# Sizes of quantum effects, with a rough effective mass.
mass_ratio = 0.34
mass = mass_ratio * sc.m_e
thermal_energy = kB * temperature
Nc = 2 * (mass * thermal_energy / (2 * np.pi * hbar**2))**1.5
omega = np.sqrt(q**2 * N / (eps * mass))
levels = np.arange(400)
Z_back = np.sum(np.exp(-(2 * levels + 1.5) * hbar * omega / thermal_energy))
box_energy = (hbar * np.pi / t)**2 / (2 * mass)
Z_box = np.sum(np.exp(-(levels + 1)**2 * box_energy / thermal_energy))
quantum_change = VT * np.log(Z_box / Z_back) - thermal_term(temperature)

# Fields and tunnelling through the oxide, with a rough barrier and mass.
oxide_field = oxide_drop / t_ox
film_field = q * N * t / eps
barrier = 3.0
tunnel_mass_ratio = 0.5
remaining = max(barrier - oxide_drop, 0.0)
tunnel_exponent = (4 * np.sqrt(2 * tunnel_mass_ratio * sc.m_e * q)
                   / (3 * hbar * oxide_field)
                   * (barrier**1.5 - remaining**1.5))

print(f"Fixed charge density: {N/1e6:.2e} cm^-3")
print(f"Film thickness: {t*1e9:.0f} nm; relative permittivity: {eps_r:.1f}")
print(f"Oxide thickness: {t_ox*1e9:.0f} nm; relative permittivity: {eps_r_ox:.1f}")
print(f"Temperature: {temperature:.0f} K; thermal voltage: {VT*1e3:.2f} mV")
print(f"Fixed charge per area: {q*N*t*1e2:.4f} uC/cm2")
print(f"Fixed charges per area: {N*t/1e4:.2e} cm^-2")
print(f"Oxide capacitance: {C*1e5:.2f} nF/cm2")
print(f"Oxide drop: {oxide_drop:.4f} V")
print(f"Film drop: {film_drop:.4f} V")
print(f"Full-depletion gate voltage, formula: {V_FD:.4f} V")
print(f"Full-depletion gate voltage, solver: {-phi_bare[-1]:.4f} V")
print(f"Debye length: {L*1e9:.2f} nm")
print(f"Effective width of last electrons: {width*1e9:.2f} nm")
print(f"Mean depth from back, formula: {mean_depth*1e9:.2f} nm")
print(f"Mean depth from back, solver: {numeric_depth*1e9:.2f} nm")
print(f"Thermal term at 300 K: {thermal_term(300.0)*1e3:.1f} mV")
print(f"Equal-small-sheet shift, formula: {equal_sheet_shift:.4f} V")
for sheet_cm2, value in numeric_shift.items():
    print(f"Shift at {sheet_cm2:.0e} cm^-2, solver: {value:.4f} V")
print(f"Residual electrons at V_FD, solver: {residual_sheet/1e4:.2e} cm^-2")
print(f"Residual electrons, estimate: {residual_formula/1e4:.2e} cm^-2")
print(f"Residual fraction, solver: {100*residual_sheet/(N*t):.2f} %")
print(f"Accumulation sheet density: {sheet_on/1e4:.1e} cm^-2")
print(f"Accumulation shift, solver: {shift_on:.4f} V")
print(f"Accumulation shift, formula: {shift_on_formula:.4f} V")
print("Sizes of neglected effects:")
print(f"Assumed back charge: {sheet_charge/1e4:.1e} cm^-2")
print(f"Added shift from back charge: {back_charge_shift:.3f} V")
print(f"Assumed gap-state density: {gap_density/1e6:.1e} cm^-3 eV^-1")
print(f"Shift with gap states, at equal back potential: {trap_shift:.3f} V")
print(f"Added shift from gap states, at equal back potential: {trap_shift-V_FD:.3f} V")
print(f"Thermal term at 350 K: {thermal_term(350.0)*1e3:.1f} mV")
print(f"Rough effective mass: {mass_ratio:.2f} electron masses")
print(f"N / conduction-band density of states: {N/Nc:.3f}")
print(f"Subband change of equal-sheet shift: {quantum_change*1e3:.2f} mV")
print(f"Oxide field: {oxide_field/1e8:.3f} MV/cm")
print(f"Largest film field: {film_field/1e8:.4f} MV/cm")
print(f"Rough barrier: {barrier:.1f} eV; mass: {tunnel_mass_ratio:.1f} m_e")
print(f"Tunnelling exponent through oxide: {tunnel_exponent:.0f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Fixed charge density: 1.00e+17 cm^-3
Film thickness: 50 nm; relative permittivity: 10.0
Oxide thickness: 100 nm; relative permittivity: 3.9
Temperature: 300 K; thermal voltage: 25.85 mV
Fixed charge per area: 0.0801 uC/cm2
Fixed charges per area: 5.00e+11 cm^-2
Oxide capacitance: 34.53 nF/cm2
Oxide drop: 2.3199 V
Film drop: 0.2262 V
Full-depletion gate voltage, formula: -2.5461 V
Full-depletion gate voltage, solver: -2.5461 V
Debye length: 11.95 nm
Effective width of last electrons: 14.98 nm
Mean depth from back, formula: 9.54 nm
Mean depth from back, solver: 9.56 nm
Thermal term at 300 K: 31.2 mV
Equal-small-sheet shift, formula: -2.5149 V
Shift at 1e+09 cm^-2, solver: -2.5146 V
Shift at 1e+07 cm^-2, solver: -2.5149 V
Residual electrons at V_FD, solver: 1.22e+10 cm^-2
Residual electrons, estimate: 1.21e+10 cm^-2
Residual fraction, solver: 2.45 %
Accumulation sheet density: 5.0e+12 cm^-2
Accumulation shift, solver: -2.3251 V
Accumulation shift, formula: -2.3253 V
Sizes of neglected effects:
Assumed back charge: 1.0e+11 cm^-2
Added shift from back charge: -0.554 V
Assumed gap-state density: 1.0e+17 cm^-3 eV^-1
Shift with gap states, at equal back potential: -2.734 V
Added shift from gap states, at equal back potential: -0.188 V
Thermal term at 350 K: 34.0 mV
Rough effective mass: 0.34 electron masses
N / conduction-band density of states: 0.020
Subband change of equal-sheet shift: 1.46 mV
Oxide field: 0.232 MV/cm
Largest film field: 0.0905 MV/cm
Rough barrier: 3.0 eV; mass: 0.5 m_e
Tunnelling exponent through oxide: 965
ALL CHECKS PASSED
```
